# Which way do the bound-magnon lines move?

**Question.** A ferromagnetic chain with Ising-like exchange absorbs far-infrared light by lengthening a bound block of flipped spins. I change one quantity at a time: the field, the transverse exchange, the longitudinal exchange, the total wave number. Which way do the two-magnon level, its binding energy and the absorption lines move, and how far?

## Model and conventions

I take an infinite spin-1/2 chain with lattice spacing 1 and

$$H=-\sum_j\left[J_zS^z_jS^z_{j+1}+J_\perp\left(S^x_jS^x_{j+1}+S^y_jS^y_{j+1}\right)\right]-g\mu_BB\sum_jS^z_j ,$$

where $J_z>J_\perp>0$, $g>0$ and spin operators are in units of $\hbar$. Energies are counted from the state with all spins up. I write $\Delta=J_z/J_\perp$.

The parameters are assumed: $J_z=$ 4 meV, $J_\perp=$ 1 meV and $g=$ 6. The starting field is 4 T. The numbers below belong to this model chain.

One flipped spin breaks two bonds, each at a cost $J_z/2$, and hops with amplitude $-J_\perp/2$. At zero field its energy is therefore $E_1(k)=J_z-J_\perp\cos k$. The field adds $g\mu_BB$ per flipped spin, so I leave it out of $E_n$ and restore it in the lines.

## The two-magnon bound state

For flipped spins at $x_1<x_2$ I write $\psi=e^{iK(x_1+x_2)/2}\phi(r)$, with $r=x_2-x_1$ and $|K|\le\pi$. The two hops that change $r$ in the same direction add up to the amplitude $-t$, with $t=J_\perp\cos(K/2)$. The diagonal energy is $2J_z$ for $r\ge2$, but $J_z$ for $r=1$, because neighbouring flipped spins share an unbroken bond.

I try $\phi(r)=a^{r-1}$. For $r\ge2$ this gives $E=2J_z-t(a+1/a)$. For $r=1$ it gives $E=J_z-ta$. Equating the two yields $a=t/J_z$, which is below 1, so the state is bound:

$$E_2(K)=J_z-\frac{J_\perp^2}{J_z}\cos^2\frac K2 .$$

The lower edge of the two-magnon continuum is $2J_z-2t$. The binding energy, edge minus level, is

$$W_2(K)=\frac{\left(J_z-J_\perp\cos(K/2)\right)^2}{J_z}.$$

## Longer strings

For $n$ flipped spins in the order $x_1<\dots<x_n$ I try $\psi=\prod_jz_j^{x_j}$. Away from contact this has energy $\sum_j[J_z-\tfrac12J_\perp(z_j+1/z_j)]$. At contact of spins $j$ and $j+1$, the saved energy $J_z$ must balance the two forbidden hops, which requires

$$z_j+\frac1{z_{j+1}}=2\Delta .$$

Inserting this in the energy sum leaves the two end terms:

$$E_n=J_z-\frac{J_\perp}2\left(z_n+\frac1{z_1}\right).$$

Now I set $z_j=w_{j-1}/w_j$ and $\Delta=\cosh\eta$ with $\eta>0$. The contact condition becomes $w_{j+1}+w_{j-1}=2\cosh\eta\,w_j$, with the solution

$$w_j=\frac{w_0\sinh((n-j)\eta)+w_n\sinh(j\eta)}{\sinh(n\eta)},\qquad \frac{w_0}{w_n}=\prod_jz_j=e^{iK}.$$

Each unit of extra gap between spins $m$ and $m+1$ multiplies $\psi$ by $w_m/w_n$. Its modulus is below 1, since $|w_0|=|w_n|$ and $\sinh a+\sinh b<\sinh(a+b)$ for positive $a,b$. The $n$ spins are thus bound. (Where a $w_j$ vanishes, I take the limit in $K$.) The end terms give

$$E_n(K)=J_\perp\sinh\eta\,\frac{\cosh(n\eta)-\cos K}{\sinh(n\eta)} .$$

**Isotropic limit.** For $J_\perp\to J_z=J$, hence $\eta\to0$, this becomes $E_n=J(1-\cos K)/n$. The pair has $E_2=\tfrac J2(1-\cos K)$, below the edge $2J(1-|\cos(K/2)|)$ for $K\ne0$.

The same pair follows from Bethe's two-body wavefunction,

$$\psi=e^{i(k_1x_1+k_2x_2+\theta/2)}+e^{i(k_1x_2+k_2x_1-\theta/2)},\qquad 2\cot\frac\theta2=\cot\frac{k_1}2-\cot\frac{k_2}2 .$$

With $z_j=e^{ik_j}$ and the contact condition at $\Delta=1$, the right side of the phase relation equals $2i$. Then $\cot(\theta/2)=i$, which is the limit $\mathrm{Im}\,\theta\to-\infty$. The second exponential drops out relative to the first, and the product form remains.

## The absorption lines

I take the light's magnetic field as uniform along the chain and transverse to $z$. It conserves $K$ and can flip one more spin. From a string with $K=0$ it leads to the next string with $K=0$. At $K=0$ all $w_j$ can be chosen positive, so every term in the overlap is positive and the transition is allowed.

With $E_n(0)=J_\perp\sinh\eta\tanh(n\eta/2)$, the zero-field parts of the first two such lines are

$$\omega_{12}=J_\perp-\frac{J_\perp^2}{J_z},\qquad
\omega_{23}=\frac{J_\perp^2(J_z-J_\perp)}{J_z(2J_z-J_\perp)} ,$$

written as energies. The photon energies are $\omega_{12}+g\mu_BB$ and $\omega_{23}+g\mu_BB$. The initial magnon or pair must already be present.

At the start I find 2.14 meV and 1.50 meV, or wavelengths of 0.580 mm and 0.829 mm. Both lie below 1 mm.

## Prediction by reasoning

**Raise the field.** Each flipped spin pays the same extra Zeeman energy. The pair level must rise by two units and each line by one. The continuum also contains two flipped spins, so the binding energy must stay put.

**Raise $J_\perp$.** A single magnon hops freely and gains $J_\perp$ at $K=0$. A pair cannot hop without first breaking contact at a cost $J_z$, so its gain is of second order, $J_\perp^2/J_z$. Both levels fall. For small $J_\perp/J_z$ the single magnon falls faster, and the $1\to2$ line must move *up* although its final level moves down. The binding energy must shrink, because the free magnons gain more than the pair.

For a block of three, each end can step out and return. Second-order perturbation theory gives a gain $2(J_\perp/2)^2/J_z=J_\perp^2/(2J_z)$. The pair has this gain too, and it gains the same amount again by stepping out at one end and closing up from the other, which moves it by one site. Hence $\omega_{23}\approx J_\perp^2/(2J_z)$ to second order, and this line must also move up.

**Raise $J_z$.** The pair level must rise, since its two outer broken bonds cost more. The lines are subtler. The single magnon keeps its gain $J_\perp$ while the pair loses some of its own, so $\omega_{12}$ must rise a little. But $\omega_{23}$ is itself a second-order gain with $J_z$ in the denominator, so it must fall.

**Raise $K$ from 0 to $\pi$.** The two ways of changing the pair's separation then cancel, and the pair becomes two neighbouring spins that cannot separate. Its level must rise by the lost gain $J_\perp^2/J_z$. The continuum edge loses $2J_\perp$ of hopping energy, which is more, so the binding energy must grow.

## Calculation

I now raise the field by 1 T, or $J_\perp$ by 0.5 meV, or $J_z$ by 0.4 meV, each from the same start. The table gives the changes in meV at $K=0$. The level and the lines include their Zeeman energies.

| Change | Pair level | Binding energy | $1\to2$ line | $2\to3$ line |
|---|---|---|---|---|
| Field up | 0.695 | 0 | 0.347 | 0.347 |
| $J_\perp$ up | −0.312 | −0.688 | 0.188 | 0.109 |
| $J_z$ up | 0.423 | 0.377 | 0.0227 | −0.00808 |

All signs agree with the reasoning. For the change of wave number, the pair level rises by 0.250 meV and the continuum edge by 2.00 meV. The binding energy grows from 2.25 meV to $J_z=$ 4 meV.

## Where the signs reverse

The upward shift of the $1\to2$ line with $J_\perp$ relied on a small ratio $J_\perp/J_z$. The derivative shows how small:

$$\frac{\partial\omega_{12}}{\partial J_\perp}=1-\frac{2J_\perp}{J_z}.$$

The zero-field part peaks at $J_\perp=J_z/2$, where it equals $J_z/4$. Beyond this point the pair gains energy faster than the single magnon. If I start instead from an assumed $J_\perp=$ 2.5 meV and add the same 0.5 meV, the line shifts by −0.188 meV. This is the opposite of the earlier shift, as it must be: $\omega_{12}=J_\perp(J_z-J_\perp)/J_z$ is unchanged when $J_\perp$ is replaced by $J_z-J_\perp$, and the two steps are mirror images.

The fall of the $2\to3$ line with $J_z$ has a limit as well. At fixed $J_\perp$,

$$\omega_{23}=J_\perp\frac{\Delta-1}{\Delta(2\Delta-1)},$$

and its derivative has the sign of $-2\Delta^2+4\Delta-1$. For $\Delta>1$ the line therefore falls with $J_z$ when $\Delta>1+1/\sqrt2=$ 1.71, and rises below that value. My starting chain has $\Delta=$ 4.00, on the falling side.

## Can a field change hide an exchange change?

Suppose $J_\perp$ has risen by 0.5 meV from the original start, and I lower the field until the $1\to2$ line is back in place. The required reduction is

$$\delta B=\frac{\delta\omega_{12}}{g\mu_B}= \text{0.540 T}.$$

The $2\to3$ line does not return with it. It went up by less than the first line but comes down by the same Zeeman energy, so it ends 0.0783 meV below its starting place. The separation $\omega_{12}-\omega_{23}$ contains no field at all. In this model, a changed separation at fixed $g$ therefore signals a changed exchange, while a common shift of both lines with unchanged separation can come from the field.